Why hydrogen can turn a metallic nickelate into an insulator

Take two nickel sites so far apart that no electron can hop directly between them. Each has two degenerate e_g orbitals. First put one electron on each site and carry one of them over to the other site. The moved electron can take the empty orbital with its spin parallel to that of its new partner. It avoids sharing an orbital and gains Hund exchange, so the transfer is cheap.

Now start with two electrons on each site, one per orbital, spins parallel. A third electron finds no free place for its spin. It must enter an occupied orbital with the opposite spin, while the site it left loses a parallel pair. This transfer is expensive. The lattice has not changed, and neither have the interaction constants; only the filling has.

**What hydrogen does to the filling**

In a rare-earth nickelate, nickel is formally Ni³⁺, with a full t₂g shell and one e_g electron. A hydrogen atom that enters the crystal can split up as

H → H⁺ + e⁻.

The proton binds to oxygen and the electron goes to the e_g shell. With x hydrogen atoms per nickel the filling is n = 1 + x, and x = 1 gives Ni²⁺ with two e_g electrons. The orbitals meant here are the antibonding Ni–O combinations, which contain much oxygen. Their repulsion is therefore a screened, effective value, smaller than that of a free ion.

**The two costs**

Let U be the repulsion of two electrons in the same orbital and J > 0 the Hund coupling. For degenerate e_g orbitals, rotational symmetry fixes the repulsion between different orbitals at U − 2J for opposite spins and U − 3J for parallel spins. Two further terms of strength J exchange opposite spins between singly occupied orbitals and move a pair from a full orbital to an empty one. This is the Kanamori interaction.

Let E(n) be the lowest energy of a site with n electrons, measured from the single-orbital level:

- E(0) = E(1) = 0, since there is no pair.
- For n = 2, parallel spins give U − 3J. Opposite spins in different orbitals are mixed by the exchange term into U − 2J ± J, and the two doubly occupied orbitals are mixed by pair hopping into U ± J. The lowest value is E(2) = U − 3J, a spin triplet.
- For n = 3, one orbital is full and the other holds one electron. The three pairs cost U, U − 2J and U − 3J. Spin exchange needs two singly occupied orbitals and pair hopping needs an empty one, so neither acts. Hence E(3) = 3U − 5J.

Moving an electron between two distant sites of filling n costs

D(n) = E(n+1) + E(n−1) − 2E(n).

For the singly occupied shell,

D(1) = (U − 3J) + 0 − 0 = U − 3J.

For the high-spin half-filled shell,

D(2) = (3U − 5J) + 0 − 2(U − 3J) = U + J,

so that

D(2) − D(1) = 4J.

The second cost can be read pair by pair. The arriving electron pays U + (U − 2J) = 2U − 2J, and the departing one had been paying U − 3J. The difference is U + J.

I take U = 2.5 eV and J = 0.6 eV, rough values for such effective orbitals. Then D(1) = 2.5 − 1.8 = 0.7 eV and D(2) = 2.5 + 0.6 = 3.1 eV.

**The bandwidth they compete with**

Hopping favours mobile electrons. On a cubic lattice, the orbital 3z² − r² hops along z with amplitude t, while x² − y² does not. Rotating the axes gives the other directions. In the basis (3z² − r², x² − y²) the hopping matrices are

T_z = t [[1, 0], [0, 0]],
T_x = (t/4) [[1, −√3], [−√3, 3]],
T_y = (t/4) [[1, √3], [√3, 3]],

and the Bloch matrix is, with k in units of the inverse lattice spacing,

h(k) = −2 (T_x cos k_x + T_y cos k_y + T_z cos k_z).

Each T is t times a projector, so its expectation value is never negative. Their sum is (3/2)t times the unit matrix. In any normalized state the expectation value of h therefore lies between −3t and +3t. These limits are reached when all three cosines are +1 or −1, so

W = 6t.

With t = 0.4 eV, W = 2.4 eV. The costs are D(1) = 0.29 W and D(2) = 1.29 W. Hydrogen has moved the crystal from one side of the competition to the other.

A small D(1) permits a metal but does not prove one. Orbital order or a breathing distortion, in which large and small NiO₆ octahedra alternate, can still open a gap at one electron per site. The breathing distortion favours unequal fillings 0 and 2, whose electronic cost is just the small U − 3J. The metallic parent is thus a premise of the question.

Nor does the new filling open a gap by itself. The e_g bands can hold four electrons, and two fill them halfway. Without magnetic moments, the density of states at the Fermi level is about 1.9 per eV and Ni for one electron and 1.3 for two on a fine k mesh; the coarse 40³ mesh of the output below gives 1.8 for the first value. Both band structures are metallic. In this undistorted crystal the gap has to come from the interaction, which also forms the moments.

**A solvable crystal with two electrons per site**

Let all spins point up, with both orbitals of each site occupied. The up bands are full, so no up electron can hop, and their total kinetic energy is zero. Call the energy of this state E_F.

Remove one up electron. One site then has interaction energy 0 instead of U − 3J, wherever the hole sits, and the hole moves freely in the up bands. Its best kinetic energy is −W/2:

E₋ = E_F − (U − 3J) − W/2.

Add one down electron instead. It meets two up electrons on every site, pays 2U − 2J everywhere, and also moves freely:

E₊ = E_F + (2U − 2J) − W/2.

The charge gap in this spin background is

E₊ + E₋ − 2E_F = U + J − W.

This is exact for the model with the stated spin numbers. It gives 3.1 − 2.4 = 0.7 eV. That this equals D(1) is an accident of the chosen values, for which W = 4J.

The same background with one electron per site is quite different. The up bands are now half filled, and the remaining repulsion between up electrons is U − 3J. Aligning the spins does not produce a gap by band filling, as it does for two electrons.

**Other arrangements of the moments**

The ferromagnet is transparent, but it need not be the ground state. For other patterns I use mean field, with equal occupation of both orbitals. Let m be the moment per orbital, so that on an up site the occupations per orbital are p = (1 + m)/2 for up and q = (1 − m)/2 for down. The potentials felt by the two spins are

V↑ = Uq + (U − 2J)q + (U − 3J)p,
V↓ = Up + (U − 2J)p + (U − 3J)q.

Their difference is

V↓ − V↑ = (p − q)[(2U − 2J) − (U − 3J)] = (U + J)m.

The cost D(2) reappears as the spin splitting. Apart from a common shift, the potentials are −F and +F, where F = (U + J)m/2.

In the Néel state the moments alternate from site to site. The alternating potential couples k to k + Q, with Q = (π, π, π). All cosines change sign there, so h(k + Q) = −h(k), and the matrix for up electrons is

[[h, −F], [−F, −h]].

Its square is h² + F², because the off-diagonal products −hF + Fh cancel. If ε is an eigenvalue of h, the levels are therefore

E = ±√(ε² + F²).

Two electrons per site fill the lower levels. The derivative of a level with respect to F gives minus its staggered density, so each filled up level contributes F/√(ε² + F²). Per site and orbital there is half a filled level of each spin, and the two spins contribute equally to the moment. Hence

m = average over the bands of F/√(ε² + F²).

Solved together with F = (U + J)m/2, this gives m = 0.906. The bands contain ε = 0, where the gap is smallest:

gap = 2F = (U + J)m = 3.10 × 0.906 = 2.81 eV.

The mean-field energy of this state lies 0.30 eV per Ni below that of the ferromagnet at the same parameters.

Long-range order is not required. Let the moments point up or down in any pattern, with the same strength m on all sites. For up electrons the potential has only the eigenvalues −F and +F. The hopping has norm W/2, so adding it can shift each ordered eigenvalue by at most W/2. Hence

gap ≥ 2F − W = (U + J)m − W.

When this bound is positive, the lower group contains two up levels for every up site and two down levels for every down site, which is room for just two electrons per site. The charge also stays uniform. Reversing the sign of the orbitals on one sublattice reverses the hopping, and this maps the filled up levels onto the empty down levels. On each site, the missing up density equals the down density.

For one random pattern on 6 × 6 × 6 sites, with one common m determined from the site average, the result is m = 0.945. The bound is 3.10 × 0.945 − 2.40 = 0.53 eV and the gap of this small sample is 1.12 eV. That is not a bulk value: three random patterns on 10 × 10 × 10 sites, with the same m, give 0.93 to 1.01 eV. A large random crystal also contains extended regions of aligned moments, where carriers move almost freely, so with the common m held fixed its gap tends towards the lower bound. If each moment adjusts to its surroundings, m rises towards 1 in aligned regions and the limit is higher: slabs of aligned moments give 0.53 eV with m fixed at 0.945 and about 0.64 eV with locally adjusted moments. The argument covers frozen, collinear moments of equal strength. It fails to guarantee a gap once m drops below W/(U + J) = 0.77, and it does not treat moments that fluctuate in time.

**Does the effect of J survive real hopping?**

Mean field omits dynamical correlations, so a small crystal was also diagonalized with the full interaction: an open square of four sites with the same t. Its bandwidth is 1.2 eV. With all spins aligned and two electrons per site its gap is 1.9 eV, as U + J minus that bandwidth requires.

The following gaps use the lowest state at each electron number, with U fixed at 2.5 eV:

- one electron per site: 1.41 eV for J = 0, and 0.28 eV for J = 0.6 eV;
- two electrons per site: 1.25 eV for J = 0, and 2.43 eV for J = 0.6 eV.

Without J, the half-filled shell has no clear advantage. In this square its gap is slightly smaller, and in the two periodic clusters described below the gaps for one and two electrons per site are 1.49 and 1.47 eV, and 1.16 and 1.23 eV. Switching on J, which also lowers the interorbital repulsion to U − 2J, reduces one gap and raises the other. Their difference becomes 2.15 eV in this cluster, against 4J = 2.4 eV for isolated sites. The direction of the change is what matters here; its size depends on the cluster, and in the two periodic clusters the difference is only about 0.9 and 1.3 eV. So small a cluster has discrete levels, and its 0.28 eV is no evidence for a gap in a large crystal.

The square also shows the error of mean field. With alternating moments and two electrons per site, mean field gives it a gap of about 3.05 eV (3.02 eV with equal orbital occupation) instead of 2.43 eV. Two periodic four-site clusters have the full bandwidth of 2.4 eV; besides k = (0, 0, 0) and (π, π, π), the first contains ±(π/2, π/2, π/2) and the second (π, π, 0) and (0, 0, π). Mean field with free orbital occupations is too high there by about 0.5 and 0.75 eV, and with equal occupations by about 0.5 and 0.6 eV. The Néel gap of 2.81 eV found above is therefore probably too large as well, though such small clusters do not fix the amount.

**Partial doping is a different problem**

The argument above needs about one hydrogen per nickel. For 0 < x < 1, Ni²⁺ and Ni³⁺ sites coexist, and an electron can move from one to the other:

(2, 1) → (1, 2), cost E(1) + E(2) − E(2) − E(1) = 0.

Between distant sites in their lowest states, no interaction cost then blocks the transfer. In the four-site square, the gap at 1.5 electrons per site is 0.35 eV, against 2.43 eV at two. The two periodic clusters with the full bandwidth give 0.26 against 2.20 eV and 0.86 against 1.87 eV, so the contrast depends strongly on the cluster. Discrete levels contribute to all these gaps.

An insulator at partial doping needs something more, such as charge or orbital order, trapping by protons, disorder or lattice relaxation. With a rough relative permittivity of 10, the attraction between unit charges 0.38 nm apart is 0.38 eV. Scaling this to a nickel site 0.20 nm from the proton and another at 0.40 nm gives a potential step of

0.38 eV × 0.38 nm × (1/0.20 − 1/0.40) nm⁻¹ = 0.36 eV.

This is not negligible, but it is well below W/2 = 1.2 eV. The estimate therefore does not establish that a proton alone can trap the electron.

**Distortion and the limit of high spin**

Protons distort the octahedra and split the e_g levels. Put the levels at 0 and d. The high-spin pair now has E(2) = U − 3J + d, and three electrons have E(3) = 3U − 5J + d. The costs become

D(1) = U − 3J + d,
D(2) = (3U − 5J + d) − 2(U − 3J + d) = U + J − d.

For a rough d = 0.2 eV they are 0.9 and 2.9 eV, so the contrast shrinks but remains.

A larger d pairs both electrons in the lower orbital. Pair hopping mixes this state, of energy U, with the pair in the upper orbital, of energy U + 2d. The lower mixture has energy U + d − √(d² + J²). The triplet stays below it while √(d² + J²) < 3J, which means

d < √8 J = 1.7 eV.

Beyond that limit an isolated shell is low-spin and D(2) = U + J − d no longer applies. With hopping the change need not be sharp. In the four-site square, with x² − y² raised by d, the upper orbital holds 0.95 electrons per site at d = 1.2 eV and still 0.67 at 1.8 eV.

**The model beside real nickelates**

The parameters are rough effective values for SmNiO₃ and NdNiO₃. SmNiO₃ becomes metallic only above roughly 400 K and NdNiO₃ above roughly 200 K, so at 300 K the metallic premise suits the second. Hydrogenated films of such nickelates do become highly resistive. One hydrogen per nickel means 1.8 × 10²² cm⁻³ for a Ni–Ni distance of 0.38 nm, and real films may be less doped or unevenly doped. That breaks the assumption of integer filling, on which the large gap rests.

An important omission at full doping is the separate oxygen band. If moving an electron from oxygen to nickel costs roughly 5 eV and the oxygen band is 3 eV wide, free motion of both carriers, as in the ferromagnetic background, leaves

5.0 − (3.0 + 2.4)/2 = 2.3 eV.

The e_g gap in the same background is only 0.7 eV, so there the hole stays in the e_g bands. In the Néel state the alternating potential hinders the added electron. In mean field its lowest level lies (U + J)(1 − m)/2 = 0.15 eV below the isolated-site value, and the oxygen estimate becomes 5.0 − 3.0/2 − 0.15 ≈ 3.4 eV. This is above the mean-field e_g value of 2.8 eV, but the margin is no larger than the uncertainty of such rough inputs. Carriers that can disturb the moments gain more energy, which lowers both values. With a smaller transfer energy the hole would sit mainly on oxygen, and the gap would be smaller than the e_g model says. An electron and a hole on neighbouring sites also attract each other, by about 0.38 eV in the point-charge estimate, which can lower the energy of a bound pair but not the cost of separated carriers.

At full doping and with frozen moments, heat frees few carriers per site. At 300 K the thermal energy is 0.026 eV. The activation factor exp(−gap/2k_BT) is about 4 × 10⁻¹⁰ for the 1.12 eV gap of the small random sample, and still only about 4 × 10⁻⁵ for the lower bound of 0.53 eV. At fixed J and W, the isolated-site costs lie on opposite sides of the bandwidth when

W − J < U < W + 3J,

here between 1.8 and 4.2 eV. Hund coupling widens this window, whose width is 4J. In this model, one hydrogen per nickel favours an insulator because it completes a high-spin half-filled shell, in which the next electron can no longer align its spin with those already there. A gap in the large crystal has been shown only for frozen collinear moments and for U, J and t unchanged by the hydrogen; fluctuating moments and the response of the lattice in real films lie outside the argument. The numerical output below lists most of the values used.

Table of computed values

```
Input U: 2.50 eV; J: 0.60 eV; hopping t: 0.40 eV
Input Ni-Ni distance: 0.38 nm; T: 300 K
Shell energies for 0,1,2,3 electrons: 0.00, 0.00, 0.70, 4.50 eV
Transfer cost, one electron per site: 0.70 eV
Transfer cost, two electrons per site: 3.10 eV
Increase of cost: 2.40 eV
Bandwidth W: 2.40 eV
Cost/W, one and two electrons: 0.29, 1.29
Nonmagnetic DOS at Fermi level, one electron: 1.79 /eV/Ni
Nonmagnetic DOS at Fermi level, two electrons: 1.31 /eV/Ni
Ferromagnetic gap, two electrons: 0.70 eV
Neel moment per orbital (40^3 k mesh): 0.906
Neel gap, two electrons: 2.81 eV
Neel minus ferromagnetic energy: -0.299 eV/Ni
Random-moment m (6^3 sites, one pattern): 0.945
Random-moment gap: 1.12 eV; lower bound: 0.53 eV
Four-site bandwidth: 1.20 eV
Four-site polarized gap, two electrons: 1.90 eV
Four-site gap, one electron/site, J=0: 1.41 eV
Four-site gap, one electron/site, with J: 0.28 eV
Four-site gap, two electrons/site, J=0: 1.25 eV
Four-site gap, two electrons/site, with J: 2.43 eV
Four-site gap, 1.5 electrons/site, with J: 0.35 eV
Hydrogen density at one H per Ni: 1.82e+22 cm^-3
Rough e_g splitting: 0.20 eV
Costs with splitting: 0.90, 2.90 eV
Splitting that ends high spin: 1.70 eV
Rough relative permittivity: 10
Electron-hole attraction on neighbours: 0.38 eV
Rough proton-Ni distances: 0.20, 0.40 nm
Proton potential step between these sites: 0.36 eV
Rough O-to-Ni transfer energy: 5.0 eV
Rough oxygen bandwidth: 3.0 eV
Oxygen-limited gap estimate: 2.30 eV
Thermal energy: 0.0259 eV
exp(-gap/2kT), random moments: 3.7e-10
```
